# Loss of the Fermi-liquid jump in one dimension

> Spinless fermions with an interbranch coupling $g_2$ have, to second order, $Z(E)=1-\tfrac{y^2}{2}\ln(\Lambda/E)$ with $y=g_2/(2\pi\hbar v_F)$. The full low-energy law is $Z\propto(E/\Lambda)^\eta$, and near the Fermi point $n(k)-\tfrac12\propto-\mathrm{sign}(k-k_F)\,|k-k_F|^\eta$, with $\eta=\tfrac12(K+1/K-2)$.

The notes below supply the steps between these lines.

### Note 1, on "spinless fermions with $g_2$"

The premises are zero temperature, length $L\to\infty$, and two linear branches. Right movers $R_k$ have energy $\hbar v_Fk$ and left movers $L_k$ have energy $-\hbar v_Fk$. Each $k$ is measured from the Fermi point of its own branch. The coupling is
$$V=g_2\int dx\,\rho_R(x)\rho_L(x),\qquad 0<y<1,$$
with densities normal ordered with respect to the filled Fermi sea. Backscattering and umklapp terms are absent by premise.

A helical edge is modelled by the same Hamiltonian: right movers carry one spin direction and left movers the other. The direction of motion then fixes the spin, so no extra spin sum arises.

### Note 2, on "$Z(E)$"

Define the weight at scale $E>0$ from the Green function at the Fermi point on the imaginary energy axis:
$$Z(E)=iE\,G_R(k{=}0,iE)=\frac{1}{1-\Sigma(0,iE)/(iE)} .$$
Free fermions have $G=1/(iE)$ and $Z=1$. In a Fermi liquid $G\to Z/(iE)$ as $E\to0$, so $Z(E)$ tends to the quasiparticle weight. A Fermi liquid therefore requires a nonzero limit.

### Note 3, on "to second order"

At first order $\Sigma$ vanishes: the normal-ordered $\rho_L$ has zero mean, and no contraction joins $R$ to $L$.

At second order, let an added fermion at $k=0$ gain momentum $p>0$ while a left-moving pair takes $-p$. The pair comes from an occupied left state with $0<k'<p$, which gives $pL/2\pi$ choices. Each matrix element is $g_2(p)/L$. The right mover costs $\hbar v_Fp$ and the pair costs the same, so the intermediate energy is $2\hbar v_Fp$. An added hole has the mirror process, with its pole at $-2\hbar v_Fp$. Hence
$$\Sigma(0,iE)=\int_0^\infty\!\frac{p\,dp}{4\pi^2}\,g_2(p)^2\left[\frac1{iE-2\hbar v_Fp}+\frac1{iE+2\hbar v_Fp}\right].$$
The bracket equals $-2iE/(E^2+4\hbar^2v_F^2p^2)$.

Take a smooth cutoff of length $\alpha$, $g_2(p)=2\pi\hbar v_F\,y\,e^{-\alpha p/2}$. With $t=\alpha p$ and $s=\alpha E/(2\hbar v_F)$,
$$\frac{\Sigma(0,iE)}{iE}=-\frac{y^2}{2}J(s),\qquad J(s)=\int_0^\infty\frac{t\,e^{-t}}{t^2+s^2}\,dt .$$

### Note 4, on "the logarithm"

Integrate by parts, using $t/(t^2+s^2)=\tfrac12\,\tfrac{d}{dt}\ln(t^2+s^2)$:
$$J(s)=-\ln s+\tfrac12\int_0^\infty e^{-t}\ln(t^2+s^2)\,dt\;\longrightarrow\;-\ln s-\gamma\qquad(s\to0),$$
because $\int_0^\infty e^{-t}\ln t\,dt=-\gamma$, with $\gamma$ Euler's constant. Inserting this in Note 2 and keeping order $y^2$ gives
$$Z(E)=1-\frac{y^2}{2}\ln\frac{\Lambda}{E},\qquad \Lambda=\frac{2e^{-\gamma}\hbar v_F}{\alpha},\qquad E\ll\hbar v_F/\alpha .$$
The number of pairs grows as $p$, while the summed energy denominators supply $1/p^2$ for $p\gg E/(2\hbar v_F)$. Their product $dp/p$ gives equal weight to each logarithmic interval of momentum.

### Note 5, on "which exponentiates"

Second order alone does not prove a power law. With $\ell=\ln(\Lambda/E)$, both
$$e^{-y^2\ell/2}\qquad\text{and}\qquad\frac1{1+y^2\ell/2}$$
begin with $1-y^2\ell/2$. Their $\ell^2$ terms are $y^4/8$ and $y^4/4$. The second form is what the Dyson equation gives when $\Sigma$ is kept at second order. Choosing between them requires higher orders, which Notes 6 to 9 sum through the density modes.

### Note 6, on "the Hamiltonian is quadratic in densities"

For $q>0$ define
$$b_q^\dagger=\sqrt{\frac{2\pi}{qL}}\sum_kR^\dagger_{k+q}R_k,\qquad b_{-q}^\dagger=\sqrt{\frac{2\pi}{qL}}\sum_kL^\dagger_{k-q}L_k .$$
In the filled sea, the commutator of the unnormalised right-moving sum with its adjoint counts the $qL/2\pi$ states in a momentum interval $q$. The normalisation turns this into $[b_q,b_q^\dagger]=1$, and likewise for $-q$. By the Kronig identity, at fixed particle numbers, the kinetic energy is $\sum_{q>0}\hbar v_Fq\,(b_q^\dagger b_q+b_{-q}^\dagger b_{-q})$. Writing $V$ in the same operators gives
$$H=\sum_{q>0}\hbar v_Fq\left[b_q^\dagger b_q+b_{-q}^\dagger b_{-q}+y\,(b_q^\dagger b_{-q}^\dagger+b_{-q}b_q)\right].$$
Set $b_q=\cosh\theta\,\beta_q-\sinh\theta\,\beta_{-q}^\dagger$, and the same with $q\leftrightarrow-q$. The off-diagonal coefficient is proportional to $y\cosh2\theta-\sinh2\theta$, so it vanishes for $\tanh2\theta=y$. The mode energy becomes $\hbar uq$ with $u=v_F\sqrt{1-y^2}$. Define
$$K=e^{-2\theta}=\sqrt{\frac{1-y}{1+y}},\qquad \eta=2\sinh^2\theta=\cosh2\theta-1=\frac{K+1/K-2}{2}=\frac1{\sqrt{1-y^2}}-1 .$$
For small $y$ this is $\eta=y^2/2+O(y^4)$.

### Note 7, on "a cutoff is understood"

The cutoff is placed on the mixing of the branches, so that the fermion operators keep their anticommutator. Take
$$H=\sum_{q>0}\hbar uq\left[\cosh2\theta_q\,(b_q^\dagger b_q+b_{-q}^\dagger b_{-q})+\sinh2\theta_q\,(b_q^\dagger b_{-q}^\dagger+b_{-q}b_q)\right],$$
$$\sinh^2\theta_q=\frac{\eta}{2}e^{-\alpha q},\qquad \theta_q>0 .$$
As $\alpha q\to0$ this becomes the Hamiltonian of Note 6, since $u\cosh2\theta=v_F$ and $u\sinh2\theta=yv_F$. Each mode has energy $\hbar uq$.

To lowest order $2\theta_q=y\,e^{-\alpha q/2}$, which is the cutoff of Note 3. The intrabranch coefficient differs from $v_F$ at order $y^2$. At this order its self-energy is static, and it vanishes at $k=0$ because a fermion added at the Fermi point leaves the modes $b_{\pm q}$ in their vacuum. The second-order $Z(E)$ is therefore unchanged.

### Note 8, on "the fermion is an exponential of bosons"

From the definition of $b_q$,
$$[b_q,R(x)]=-\sqrt{\frac{2\pi}{qL}}\,e^{-iqx}R(x),\qquad [b_q^\dagger,R(x)]=-\sqrt{\frac{2\pi}{qL}}\,e^{iqx}R(x).$$
These relations are met by $R(x)\propto F\,e^{A(x)-A^\dagger(x)}$ with $A=\sum_{q>0}\sqrt{2\pi/(qL)}\,e^{iqx}b_q$. Here $F$ lowers the number of right movers by one and commutes with the bosons. This is the standard bosonization identity.

For operators linear in bosons, $\langle e^Xe^Y\rangle=\exp\langle XY+\tfrac12X^2+\tfrac12Y^2\rangle$ in the ground state. Insert $b_q$ in terms of $\beta_{\pm q}$. For imaginary time $\tau>0$ the exponent is
$$\int_0^\infty\frac{dq}{q}\left[\cosh^2\theta_q\,e^{-q(u\tau-ix)}+\sinh^2\theta_q\,e^{-q(u\tau+ix)}-\cosh2\theta_q\right]$$
up to a constant that does not depend on $\theta_q$. At $\theta_q=0$ the correlator is that of free fermions with velocity $u$, namely $1/[2\pi(u\tau-ix)]$. The remainder is $\sinh^2\theta_q$ times $e^{-q(u\tau-ix)}+e^{-q(u\tau+ix)}-2$. The Frullani integral
$$\int_0^\infty\frac{dq}{q}e^{-\alpha q}(e^{-qw}-1)=\ln\frac{\alpha}{\alpha+w}$$
then gives
$$\langle R(x,\tau)R^\dagger(0,0)\rangle=\frac{1}{2\pi(u\tau-ix)}\left[\frac{\alpha^2}{(\alpha+u\tau)^2+x^2}\right]^{\eta/2}.$$
For the opposite operator order the same steps give the complex conjugate at $|\tau|$.

### Note 9, on "$Z\propto(E/\Lambda)^\eta$"

Integrate the correlator over $x$ to select $k=0$, and put $x=u\tau z$:
$$h(\tau)=\frac1{2\pi}\int_{-\infty}^{\infty}\frac{dz}{1+z^2}\left[\frac{\alpha^2}{(\alpha+u\tau)^2+u^2\tau^2z^2}\right]^{\eta/2}.$$
This function decreases with $\tau$. For $u\tau\gg\alpha$ it tends to
$$D\left(\frac{\alpha}{u\tau}\right)^\eta,\qquad D=\frac{\Gamma(\frac{1+\eta}2)}{2\sqrt\pi\,\Gamma(1+\frac\eta2)} ,$$
and it lies below this form at every $\tau>0$. Since $G_R(k{=}0,\tau)=-\mathrm{sign}(\tau)\,h(|\tau|)$,
$$Z(E)=\frac{2E}{\hbar}\int_0^\infty\sin\frac{E\tau}{\hbar}\;h(\tau)\,d\tau .$$
Let $t=E\tau/\hbar$ and $0<\eta<1$. As $E\to0$ at fixed $t$, $h$ takes its long-time form. The bound $t^{-\eta}$ controls small $t$, and the monotonic decrease controls the oscillating tail, so the limit may be taken inside the integral. With $\int_0^\infty t^{-\eta}\sin t\,dt=\Gamma(1-\eta)\cos(\pi\eta/2)$ and the reflection and duplication formulas of the gamma function,
$$Z(E)\to\frac{\Gamma(1-\eta/2)}{\Gamma(1+\eta/2)}\left(\frac{\alpha E}{2\hbar u}\right)^\eta=\left(\frac{E}{\Lambda}\right)^\eta,\qquad \Lambda=\frac{2\hbar u}{\alpha}\left[\frac{\Gamma(1+\eta/2)}{\Gamma(1-\eta/2)}\right]^{1/\eta}.$$
As $y\to0$ this $\Lambda$ tends to $2e^{-\gamma}\hbar v_F/\alpha$. Expansion to order $y^2$ at fixed $E$ then reproduces Note 4, including the constant beside the logarithm. The exponential form of Note 5 is thereby selected, with $y^2/2$ replaced by the full $\eta$. Since $\eta>0$, $Z(E)\to0$ and the Fermi liquid is lost.

### Note 10, on "$n(k)$ has no jump"

At equal times the occupation is
$$n(k)=\int_{-\infty}^{\infty}dx\,\frac{e^{-ikx}}{2\pi(0^++ix)}\left(1+\frac{x^2}{\alpha^2}\right)^{-\eta/2}.$$
Use $1/(0^++ix)=\pi\delta(x)-i\,\mathrm{P}(1/x)$, with P the principal value. The delta function gives $\tfrac12$, and the odd part gives a sine integral:
$$n(k)=\frac12-\frac1\pi\int_0^\infty\frac{\sin kx}{x}\left(1+\frac{x^2}{\alpha^2}\right)^{-\eta/2}dx .$$
For $\alpha|k|\ll1$ the integral is governed by $x\sim1/|k|\gg\alpha$, where the last factor is $(\alpha/x)^\eta$. With $\int_0^\infty t^{-1-\eta}\sin t\,dt=\Gamma(1-\eta)\sin(\pi\eta/2)/\eta$ for $0<\eta<1$,
$$n(k)-\frac12\simeq-C\,\mathrm{sign}(k)\,(\alpha|k|)^\eta,\qquad C=\frac{\Gamma(1-\eta)\sin(\pi\eta/2)}{\pi\eta}.$$
Here $k$ stands for $k-k_F$. As $\eta\to0$, $C\to\tfrac12$ and the free step returns. For $0<\eta<1$ the two sides meet at $\tfrac12$ with infinite slope: the jump is gone, while the Fermi point remains as a singularity.

### Note 11, a helical edge in numbers

Model the edge of an HgTe quantum well by the Hamiltonian above, with an assumed Luttinger parameter $K=0.9$. Inverting the formula for $K$ gives
$$y=\frac{1-K^2}{1+K^2}=0.105,\qquad \eta=0.00556,\qquad \frac{y^2}{2}=0.00551 .$$
Lower the energy scale from $E_1=1$ meV to $E_2=0.001$ meV, both assumed to lie far below $\hbar u/\alpha$. The cutoff cancels in the ratio:
$$\frac{Z(E_2)}{Z(E_1)}=\left(\frac{E_2}{E_1}\right)^\eta=0.9624 .$$
The second-order formula gives $1-\tfrac{y^2}{2}\ln(E_1/E_2)=0.9619$ for the same ratio.

To halve $Z$ within the power law, the energy must fall by the factor $2^{1/\eta}=1.53 \times 10^{54}$. In this model the quasiparticle weight vanishes in the limit $E\to0$, yet it changes by less than a tenth between $E_1$ and $E_2$.